# Piezoelectric polarisation of a coherent c-plane wurtzite layer at zero field: verification in Python

```python
"""Result under test: a c-plane wurtzite layer with equal in-plane strains s,
a traction-free surface and zero electric field has the polarisation
    P_pz = 2 s (e31 - e33 C13/C33)   along the c axis.
C13, C33: stiffnesses at constant field; e31, e33: proper piezoelectric
constants (charge flow per original area); both with relaxed ions.
Positive z runs from metal to nitrogen along the axial bond; s > 0 is tension.
SI units are used internally. Material inputs are rough typical values.
"""
import numpy as np
import sympy as sp
from scipy.constants import e as q_e, epsilon_0
from scipy.optimize import brentq, fsolve


def axial_polarisation(s, e31, e33, C13, C33):
    return 2 * s * (e31 - e33 * C13 / C33)


# --- Test 1: full tensors, symmetry imposed only by averaging over 6mm ---
rng = np.random.default_rng(7)
voigt = np.array([[0, 5, 4], [5, 1, 3], [4, 3, 2]])
group = []
for n in range(6):
    t = n * np.pi / 3
    rot = np.array([[np.cos(t), -np.sin(t), 0],
                    [np.sin(t), np.cos(t), 0], [0, 0, 1]])
    group += [rot, rot @ np.diag([-1.0, 1.0, 1.0])]

tensor_error = 0.0
for trial in range(5):
    A = rng.normal(size=(6, 6))
    H = A @ A.T + np.eye(6)
    C_raw = H[voigt[:, :, None, None], voigt[None, None, :, :]]
    e_raw = rng.normal(size=(3, 6))[:, voigt]
    C = sum(np.einsum('ia,jb,kc,ld,abcd->ijkl', R, R, R, R, C_raw,
                      optimize=True) for R in group) / len(group)
    e = sum(np.einsum('ia,jb,kc,abc->ijk', R, R, R, e_raw,
                      optimize=True) for R in group) / len(group)
    s_test = 0.01
    in_plane = np.diag([s_test, s_test, 0.0])
    free_modes = []
    for i in range(3):
        mode = np.zeros((3, 3))
        mode[i, 2] = mode[2, i] = 1.0
        free_modes.append(mode)
    traction = lambda S: np.einsum('ijkl,kl->ij', C, S)[:, 2]
    matrix = np.column_stack([traction(m) for m in free_modes])
    amplitudes = np.linalg.solve(matrix, -traction(in_plane))
    strain = in_plane + sum(w * m for w, m in zip(amplitudes, free_modes))
    P = np.einsum('ijk,jk->i', e, strain)
    C13_t, C33_t = C[0, 0, 2, 2], C[2, 2, 2, 2]
    expected = axial_polarisation(s_test, e[2, 0, 0], e[2, 2, 2],
                                  C13_t, C33_t)
    tensor_error = max(tensor_error, abs(P[2] - expected))
    assert abs(P[2] - expected) < 1e-11
    assert np.max(np.abs(P[:2])) < 1e-11
    assert np.max(np.abs(amplitudes[:2])) < 1e-11
    assert abs(amplitudes[2] + 2 * C13_t / C33_t * s_test) < 1e-11
    energy = 0.5 * np.einsum('ij,ijkl,kl->', strain, C, strain)
    M_t = C[0, 0, 0, 0] + C[0, 0, 1, 1] - 2 * C13_t**2 / C33_t
    assert abs(energy - M_t * s_test**2) < 1e-11

# --- Test 2: atomistic wurtzite with bond springs and unit point charges ---
# Lengths are in units of the relaxed bond; u is the axial bond divided by c.
a, c, u = sp.symbols('a c u', positive=True)
stretch, bend = 1, sp.Rational(1, 5)
axial, drop = u * c, (sp.Rational(1, 2) - u) * c
third = sp.Rational(1, 3)
bond_energy = (stretch * ((axial**2 - 1)**2
                          + 3 * (a**2 / 3 + drop**2 - 1)**2)
               + 3 * bend * ((-axial * drop + third)**2
                             + (-a**2 / 6 + drop**2 + third)**2))
dE_dc = sp.lambdify((a, c, u), sp.diff(bond_energy, c))
dE_du = sp.lambdify((a, c, u), sp.diff(bond_energy, u))
a0, c0, u0 = np.sqrt(8 / 3), 8 / 3, 3 / 8
area0 = np.sqrt(3) / 2 * a0**2


def relaxed_u(s, sz):
    return brentq(lambda x: dE_du(a0 * (1 + s), c0 * (1 + sz), x),
                  0.32, 0.43, xtol=1e-15)


def normal_stress(s, sz, relax=True):
    x = relaxed_u(s, sz) if relax else u0
    return dE_dc(a0 * (1 + s), c0 * (1 + sz), x)


def charge_flow(x):
    return -2 * (x - u0) / area0


def full_relaxation(s):
    aa = a0 * (1 + s)
    sol = fsolve(lambda v: [dE_dc(aa, v[0], v[1]), dE_du(aa, v[0], v[1])],
                 [c0, u0], xtol=1e-13)
    assert abs(dE_dc(aa, *sol)) < 1e-10 and abs(dE_du(aa, *sol)) < 1e-10
    return sol


def dipole_density(s):
    cc, x = full_relaxation(s)
    charges = np.array([1, 1, -1, -1])
    heights = np.array([0, cc / 2, x * cc, cc / 2 + x * cc])
    volume = np.sqrt(3) / 2 * (a0 * (1 + s))**2 * cc
    return charges @ heights / volume


h = 1e-4
C33_m = (normal_stress(0, h) - normal_stress(0, -h)) / (2 * h)
C13_m = (normal_stress(h, 0) - normal_stress(-h, 0)) / (4 * h)
e33_m = (charge_flow(relaxed_u(0, h))
         - charge_flow(relaxed_u(0, -h))) / (2 * h)
e31_m = (charge_flow(relaxed_u(h, 0))
         - charge_flow(relaxed_u(-h, 0))) / (4 * h)
slope_formula = axial_polarisation(1, e31_m, e33_m, C13_m, C33_m)
slope_direct = (charge_flow(full_relaxation(h)[1])
                - charge_flow(full_relaxation(-h)[1])) / (2 * h)
assert abs(slope_direct / slope_formula - 1) < 1e-5
assert e31_m < 0 < e33_m
# Stiffnesses with clamped ions must not reproduce the direct relaxation.
C33_cl = (normal_stress(0, h, False) - normal_stress(0, -h, False)) / (2 * h)
C13_cl = (normal_stress(h, 0, False) - normal_stress(-h, 0, False)) / (4 * h)
slope_clamped = axial_polarisation(1, e31_m, e33_m, C13_cl, C33_cl)
assert abs(slope_clamped / slope_direct - 1) > 0.05
# Dipole per current volume carries the extra area-dilution term.
density_slope = (dipole_density(h) - dipole_density(-h)) / (2 * h)
diluted_slope = slope_formula - 2 * dipole_density(0)
assert abs(density_slope - diluted_slope) < 1e-5

# --- Test 3: nonzero field, from the electric enthalpy ---
S, F, s_, c13, c33, p31, p33, eps, psp, D0 = sp.symbols(
    'S F s c13 c33 p31 p33 eps psp D0')
enthalpy = (c33 * S**2 / 2 + 2 * c13 * s_ * S
            - F * (psp + 2 * p31 * s_ + p33 * S) - eps * F**2 / 2)
solution = sp.solve([sp.diff(enthalpy, S), -sp.diff(enthalpy, F) - D0],
                    [S, F], dict=True)[0]
field_formula = ((D0 - psp - axial_polarisation(s_, p31, p33, c13, c33))
                 / (eps + p33**2 / c33))
assert sp.simplify(solution[F] - field_formula) == 0

# --- Worked example: Al0.25Ga0.75N barrier on relaxed GaN ---
x_Al, thickness = 0.25, 20e-9
a_GaN, a_AlN = 0.3189e-9, 0.3112e-9
e31, e33 = -0.50, 1.00
C11, C12, C13, C33 = 390e9, 143e9, 105e9, 395e9
eps_r = 9.5
Psp_GaN, Psp_layer = -0.034, -0.047
a_layer = (1 - x_Al) * a_GaN + x_Al * a_AlN
s = a_GaN / a_layer - 1
Szz = -2 * C13 / C33 * s
P_pz = axial_polarisation(s, e31, e33, C13, C33)
sigma = Psp_GaN - Psp_layer - P_pz
eps_eff = eps_r * epsilon_0 + e33**2 / C33
field = sigma / eps_eff
M = C11 + C12 - 2 * C13**2 / C33
# Sizes of neglected effects
e31_spread = 0.10
quadratic_coefficient = 10.0
dP_e31 = 2 * s * e31_spread
dP_quad = quadratic_coefficient * s**2
dP_area = Psp_layer * ((1 + s)**-2 - 1)
dP_field = e33**2 / C33 * field
expansion_difference, heating = 0.35e-6, 200.0
ds_thermal = expansion_difference * heating
stored = M * s**2 * thickness
crack_cost = 4.0
breakdown, gap = 4e8, 4.0


def show(label, value, unit='', fmt='.3f'):
    print(f'{label}: {value:{fmt}} {unit}'.rstrip())


def percent(value):
    return 100 * abs(value / P_pz)


print('TESTS')
show('Largest tensor-test error', tensor_error, '(model units)', '.1e')
show('Atomistic slope, direct', slope_direct, '(model units)', '.6f')
show('Atomistic slope, formula', slope_formula, '(model units)', '.6f')
show('Same with clamped-ion C', slope_clamped, '(model units)', '.6f')
show('Dipole-density slope, direct', density_slope, '(model units)', '.6f')
show('Dipole-density slope, formula', diluted_slope, '(model units)', '.6f')
print('INPUTS (rough typical values)')
show('Al fraction', x_Al, '', '.2f')
show('Barrier thickness', thickness * 1e9, 'nm', '.0f')
show('a of GaN', a_GaN * 1e9, 'nm', '.4f')
show('a of AlN', a_AlN * 1e9, 'nm', '.4f')
show('e31', e31, 'C/m2', '.2f')
show('e33', e33, 'C/m2', '.2f')
print(f'C11, C12, C13, C33: {C11/1e9:.0f}, {C12/1e9:.0f}, '
      f'{C13/1e9:.0f}, {C33/1e9:.0f} GPa')
show('Relative permittivity at constant strain', eps_r, '', '.1f')
show('Spontaneous P, GaN', Psp_GaN * 100, 'uC/cm2', '.2f')
show('Spontaneous P, barrier', Psp_layer * 100, 'uC/cm2', '.2f')
print('RESULTS')
show('a of relaxed barrier', a_layer * 1e9, 'nm', '.6f')
show('In-plane strain s', s * 100, '%', '.4f')
show('C13/C33', C13 / C33, '', '.4f')
show('Normal strain', Szz * 100, '%', '.4f')
show('Bracket e31-e33*C13/C33', e31 - e33 * C13 / C33, 'C/m2', '.4f')
show('In-plane part 2*s*e31', 200 * s * e31, 'uC/cm2', '.4f')
show('Normal part e33*Szz', 100 * e33 * Szz, 'uC/cm2', '.4f')
show('P_pz', P_pz * 100, 'uC/cm2', '.4f')
show('P_pz converted', P_pz, 'C/m2', '.6f')
show('|P_pz|/e', abs(P_pz) / q_e / 1e4, 'cm^-2', '.3e')
show('Interface bound charge', sigma * 100, 'uC/cm2', '.3f')
show('Interface charge/e', sigma / q_e / 1e4, 'cm^-2', '.3e')
show('Unscreened barrier field', field / 1e8, 'MV/cm', '.2f')
show('Unscreened barrier voltage', field * thickness, 'V', '.2f')
show('Rough breakdown field', breakdown / 1e8, 'MV/cm', '.0f')
show('Rough barrier band gap', gap, 'eV', '.0f')
print('NEGLECTED EFFECTS (percent of |P_pz| unless stated)')
show('Assumed e31 uncertainty', e31_spread, 'C/m2', '.2f')
show('Effect of e31 uncertainty', percent(dP_e31), '%', '.1f')
show('Rough quadratic coefficient', quadratic_coefficient, 'C/m2', '.0f')
show('Quadratic piezoelectricity', percent(dP_quad), '%', '.1f')
show('Area dilution of spontaneous P', percent(dP_area), '%', '.1f')
show('Strain from unscreened field', percent(dP_field), '%', '.1f')
show('Permittivity rise by coupling (included in field)',
     100 * e33**2 / (C33 * eps_r * epsilon_0), '%', '.1f')
show('Rough expansion difference', expansion_difference * 1e6, '1e-6/K', '.2f')
show('Heating above room temperature', heating, 'K', '.0f')
show('Thermal change of s, relative', 100 * ds_thermal / s, '%', '.1f')
show('In-plane stress', M * s / 1e9, 'GPa', '.2f')
show('Stored elastic energy', stored, 'J/m2', '.3f')
show('Rough cost of crack faces', crack_cost, 'J/m2', '.0f')
show('Thickness at equal energies', thickness * crack_cost / stored * 1e9,
     'nm', '.0f')
print('success')
```

Output:

```
TESTS
Largest tensor-test error: 6.9e-18 (model units)
Atomistic slope, direct: -0.361708 (model units)
Atomistic slope, formula: -0.361708 (model units)
Same with clamped-ion C: -0.219656 (model units)
Dipole-density slope, direct: 0.287811 (model units)
Dipole-density slope, formula: 0.287811 (model units)
INPUTS (rough typical values)
Al fraction: 0.25
Barrier thickness: 20 nm
a of GaN: 0.3189 nm
a of AlN: 0.3112 nm
e31: -0.50 C/m2
e33: 1.00 C/m2
C11, C12, C13, C33: 390, 143, 105, 395 GPa
Relative permittivity at constant strain: 9.5
Spontaneous P, GaN: -3.40 uC/cm2
Spontaneous P, barrier: -4.70 uC/cm2
RESULTS
a of relaxed barrier: 0.316975 nm
In-plane strain s: 0.6073 %
C13/C33: 0.2658
Normal strain: -0.3229 %
Bracket e31-e33*C13/C33: -0.7658 C/m2
In-plane part 2*s*e31: -0.6073 uC/cm2
Normal part e33*Szz: -0.3229 uC/cm2
P_pz: -0.9302 uC/cm2
P_pz converted: -0.009302 C/m2
|P_pz|/e: 5.806e+12 cm^-2
Interface bound charge: 2.230 uC/cm2
Interface charge/e: 1.392e+13 cm^-2
Unscreened barrier field: 2.57 MV/cm
Unscreened barrier voltage: 5.15 V
Rough breakdown field: 4 MV/cm
Rough barrier band gap: 4 eV
NEGLECTED EFFECTS (percent of |P_pz| unless stated)
Assumed e31 uncertainty: 0.10 C/m2
Effect of e31 uncertainty: 13.1 %
Rough quadratic coefficient: 10 C/m2
Quadratic piezoelectricity: 4.0 %
Area dilution of spontaneous P: 6.1 %
Strain from unscreened field: 7.0 %
Permittivity rise by coupling (included in field): 3.0 %
Rough expansion difference: 0.35 1e-6/K
Heating above room temperature: 200 K
Thermal change of s, relative: 1.2 %
In-plane stress: 2.90 GPa
Stored elastic energy: 0.352 J/m2
Rough cost of crack faces: 4 J/m2
Thickness at equal energies: 227 nm
success
```
